# How Much Does an Exothermic Alumina Cycle Heat a Silicon Wafer?

**Q:** Alumina deposition from trimethylaluminium (TMA) and water is violently favourable. I put the heat at about 1.2 MJ per mole of Al$_2$O$_3$. Surely each cycle gives the wafer a real kick in temperature, perhaps tens of kelvin, so the temperature I set is not the temperature at which the film grows.

**A:** Your molar heat is a fair rough figure, but a heat per mole does not fix a temperature rise. We also need the number of moles that react and the heat capacity that shares the energy. The overall reaction is

$$2\,\mathrm{Al(CH_3)_3}+3\,\mathrm{H_2O}\rightarrow \mathrm{Al_2O_3}+6\,\mathrm{CH_4}.$$

Let $Q$ be the heat released per Al atom, positive when heat is released. I take $Q=6.4$ eV as a rough value for gaseous monomeric TMA and water vapour. Multiplying by 96.5 kJ/mol per eV and by two Al atoms gives your 1.2 MJ per mole of oxide.

**Q:** The reaction happens in two halves on a surface, though. May you use the heat of the overall reaction?

**A:** Yes, for a repeating cycle. TMA reacts with surface hydroxyl groups and leaves methyl groups on aluminium. Water then replaces those methyl groups and restores the hydroxyls. The surface ends as it began, apart from the added oxide, so the two heats sum to that of the overall reaction. I shall assume that both halves release heat. If one absorbed heat, the wafer could be warmer between the halves than at the end.

**Q:** Where does the heat come from? Perhaps 6.4 eV is too low.

**A:** In each ligand exchange, an Al–C and an O–H bond give way to an Al–O and a C–H bond. A gas-phase model isolates that step:

$$\mathrm{Al(CH_3)_3}+3\,\mathrm{H_2O}\rightarrow\mathrm{Al(OH)_3}+3\,\mathrm{CH_4}.$$

I computed its electronic energy in the def2-TZVP basis at fixed, assumed geometries. Hartree–Fock theory gives a release of 4.97 eV per Al. Second-order perturbation theory (MP2), with core electrons left uncorrelated, gives 4.78 eV, or 1.59 eV per methyl ligand. These values are not converged in basis: adding polarization functions (def2-TZVPP) lowers them to 4.84 eV and 4.53 eV, so read them as uncertain by a few tenths of an eV. The geometries are not optimized: closing the Al–O–H angles from 135° to 125° lowers the MP2 energy of Al(OH)$_3$ by 0.09 eV, which would raise the release by that amount.

This model omits vibrations, thermal terms and the joining of Al(OH)$_3$ units into an oxide with loss of water. It supports a heat of several eV, but it does not determine the total of 6.4 eV. I shall return to a deliberately larger $Q$.

**Q:** Fine. Several eV per atom still sounds enormous. How many atoms are there?

**A:** Let the film grow by $g$ per cycle, with mass density $\rho_f$. Its added mass per area is $g\rho_f$. Dividing by the molar mass $M$ of Al$_2$O$_3$ gives moles of oxide per area. Multiplying by Avogadro's number $N_A$, and by two because each formula unit contains two Al atoms, gives

$$N=\frac{2g\rho_fN_A}{M}.$$

For $g=0.10$ nm $=1.0\times10^{-8}$ cm, $\rho_f=3.0$ g/cm$^3$ and $M=101.96$ g/mol,

$$N=\frac{2(1.0\times10^{-8})(3.0)(6.022\times10^{23})}{101.96}
=3.54\times10^{14}\ \mathrm{cm^{-2}}.$$

The heat per coated area is therefore

$$q=NQ=(3.54\times10^{14})(6.4)(1.602\times10^{-19})\ \mathrm{J/cm^2}
=0.363\ \mathrm{mJ/cm^2}.$$

**Q:** And how much does that warm the wafer?

**A:** Take a flat wafer of thickness $d$ and heat capacity per volume $C_v$, and let all the heat enter it. Its heat capacity per area is $C_vd$, so energy conservation gives

$$C_vd\,\Delta T=q,\qquad \boxed{\Delta T=\frac{NQ}{C_vd}}.$$

Here $\Delta T$ is the mean rise through the thickness, with one face coated and $C_v$ constant over the small rise. For silicon at 473 K, about 200 °C, I use $C_v=1.9$ J/(cm$^3$ K). With $d=0.775$ mm $=0.0775$ cm,

$$C_vd=(1.9)(0.0775)=0.147\ \mathrm{J/(cm^2\,K)},$$

$$\Delta T=\frac{0.363\times10^{-3}}{0.147}\ \mathrm{K}=2.47\ \mathrm{mK}.$$

If both faces are coated, the heat doubles while the wafer's heat capacity stays the same, so the rise is 4.94 mK. For the given $Q$ these are upper estimates of the mean rise from one cycle, because heat lost to the surroundings or carried off by hot methane can only lower them.

**Q:** Could your rough inputs be hiding a factor of a thousand?

**A:** No reasonable change in them does that. Raise the heat to 10 eV per Al, the growth to 0.12 nm and the density to 3.3 g/cm$^3$, all together. The rise is proportional to each, so

$$\Delta T=2.47\left(\frac{10}{6.4}\right)\left(\frac{0.12}{0.10}\right)\left(\frac{3.3}{3.0}\right)\ \mathrm{mK}=5.1\ \mathrm{mK}$$

for one coated face, and about 10 mK for two.

**Q:** I accept the arithmetic, but I don't see why my intuition fails so badly.

**A:** Count atoms instead of grams. Silicon has eight atoms per cubic cell of side $a=0.543$ nm, so its areal number is $N_{\rm Si}=8d/a^3$. If each atom has the classical heat capacity $3k$, with $k$ Boltzmann's constant, then $C_vd\approx3kN_{\rm Si}$ and

$$\Delta T\approx\left(\frac{N}{N_{\rm Si}}\right)\left(\frac{Q}{3k}\right)
=(9.15\times10^{-8})(2.48\times10^4\ \mathrm{K})=2.27\ \mathrm{mK}.$$

Your intuition responds to the second factor, which is indeed huge. The first says that there is one new Al atom for about eleven million silicon atoms.

The estimate is a little low because $3k$ overstates the heat capacity at this temperature. In the Debye model, with Debye temperature $\theta_D$, the thermal energy per atom is

$$u=9kT\left(\frac{T}{\theta_D}\right)^3\int_0^{\theta_D/T}\frac{x^3}{e^x-1}\,dx.$$

For small $x$ the integrand is $x^2-x^3/2+x^4/12+\cdots$. Integrating term by term gives

$$u=3kT-\frac{9k\theta_D}{8}+\frac{3k\theta_D^2}{20T}+\cdots,$$

$$\frac{du}{dT}=3k\left(1-\frac{\theta_D^2}{20T^2}+\cdots\right).$$

With $\theta_D=640$ K, the first correction lowers the heat capacity by about 9%. Solving the energy balance numerically with the full integral gives $\Delta T=2.48$ mK, in agreement with the estimate from the rounded $C_v$.

**Q:** But the heat starts in the film, not in the whole wafer. What if the film kept it?

**A:** Each Al atom comes with 1.5 oxygen atoms. If those 2.5 atoms kept all the heat, at $3k$ each, the rise would be

$$\frac{Q}{2.5(3k)}\approx9.9\times10^3\ \mathrm{K}.$$

That is a fictitious temperature: the film is attached to the wafer, and its heat arrives over the whole pulse. Your objection does point to a real distinction, however. The front surface can briefly be warmer than the wafer's mean.

**Q:** How much warmer?

**A:** Let $x$ run from the coated face at $x=0$ to an insulated back at $x=d$. Suppose the heat enters at constant flux $F=q/t_p$ during a pulse of length $t_p$. The local rise $\vartheta(x,t)$ obeys

$$C_v\frac{\partial\vartheta}{\partial t}=\kappa\frac{\partial^2\vartheta}{\partial x^2},\qquad
-\kappa\left.\frac{\partial\vartheta}{\partial x}\right|_{0}=F,\qquad
\left.\frac{\partial\vartheta}{\partial x}\right|_{d}=0,$$

where $\kappa$ is the thermal conductivity. The mean grows as $Ft/(C_vd)$. Add to it a steady profile $w(x)$ of zero mean. Substitution gives $\kappa w''=F/d$, and the boundary conditions then fix

$$w(x)=\frac{F}{\kappa}\left[\frac{(x-d)^2}{2d}-\frac d6\right],\qquad w(0)=\frac{Fd}{3\kappa}.$$

The constant $-d/6$ makes the mean vanish. The wafer starts uniform, so a decaying part must cancel $w$ at $t=0$. The cosines $\cos(n\pi x/d)$ have zero slope at both faces. The coefficient of each in $w$ is, after two integrations by parts,

$$a_n=\frac2d\int_0^d w(x)\cos\frac{n\pi x}{d}\,dx=\frac{2Fd}{\kappa n^2\pi^2}.$$

By the heat equation each cosine decays as $\exp(-n^2\pi^2\alpha t/d^2)$, with $\alpha=\kappa/C_v$. At the front face, at the end of the pulse,

$$\vartheta_s=\frac{Ft_p}{C_vd}+\frac{Fd}{\kappa}\left[\frac13-\frac2{\pi^2}\sum_{n=1}^{\infty}\frac{e^{-n^2\pi^2\alpha t_p/d^2}}{n^2}\right].$$

The first term is just $\Delta T$, since $Ft_p=q$.

**Q:** So a long pulse is harmless and a short one is dangerous?

**A:** A short one gives a larger flash, but let us size it. For $\kappa=0.8$ W/(cm K), the diffusion time $d^2/\alpha$ is 14.3 ms. A 100 ms pulse is much longer, so the exponentials are negligible and the surface excess is $qd/(3\kappa t_p)=0.12$ mK. The front face reaches 2.59 mK.

For a pulse much shorter than the diffusion time, the back face cannot matter. Then $\vartheta_s$ must be built from $F$, $t_p$, $\kappa$ and $C_v$ without $d$. The series confirms this. Set $s=\alpha t_p/d^2$ and use $\sum 1/n^2=\pi^2/6$ to write the bracket as

$$\frac2{\pi^2}\sum_{n=1}^{\infty}\frac{1-e^{-n^2\pi^2s}}{n^2}\approx2\sqrt{\frac s\pi}-s.$$

The first term comes from replacing the sum by an integral from zero. The second removes half of the summand's value at $n=0$, which is $\pi^2s$. Since the mean rise equals $(Fd/\kappa)s$, it cancels the $-s$, leaving

$$\vartheta_s\approx\frac{2Fd}{\kappa}\sqrt{\frac{s}{\pi}}=\frac{2q}{\sqrt{\pi\kappa C_vt_p}}.$$

A 1 ms pulse gives 10.5 mK.

**Q:** Then make the pulse shorter still, and I get my tens of kelvin.

**A:** The gas has to arrive first. At pressure $p$, molecules of mass $m$ strike unit area at the rate

$$J=\frac{p}{\sqrt{2\pi mkT}}.$$

For TMA at 0.1 Torr and 473 K this is $1.9\times10^{19}$ cm$^{-2}$ s$^{-1}$. Even if every molecule that hits were to react, supplying $N$ atoms takes $N/J=18.6$ μs. Put the heat of the whole cycle, including the water half, into that time, and the surface rises by 77 mK. For nearly bare silicon this is a high estimate at that pressure, not a prediction. Alumina already grown conducts heat poorly and would add to the flash. Since $t_p\propto1/p$, this short-pulse estimate grows as $\sqrt p$, reaching 0.77 K at 10 Torr. There the heated depth $\sqrt{\alpha t_p}$ is only about 3 μm, and at still higher pressure neither bulk heat conduction nor an instant supply of gas can be assumed. It is a continuum temperature and does not describe the atoms around a single reaction event.

**Q:** Growth takes hundreds of cycles. Don't the millikelvins add up?

**A:** Without any loss, they do: 1000 cycles, or 100 nm of film, would give 2.47 K. Now allow radiation alone, from both faces, with emissivity $\varepsilon=0.3$. Let the wafer be in thermal balance at $T_0=473$ K before growth, with the incoming power held fixed. For a small rise $\vartheta$, the extra loss per wafer area is

$$2\varepsilon\sigma\left[(T_0+\vartheta)^4-T_0^4\right]\approx8\varepsilon\sigma T_0^3\vartheta\equiv h\vartheta,$$

where $\sigma$ is the Stefan–Boltzmann constant. This gives $h=1.44$ mW/(cm$^2$ K), and a relaxation time $C_vd/h=102$ s.

Between cycles a time $t_c$ apart, the rise shrinks by $r=\exp[-ht_c/(C_vd)]$. Just after each cycle, the peak obeys $P_{n+1}=rP_n+\Delta T$, with $P_1=\Delta T$. Summing the geometric series,

$$P_n=\Delta T(1+r+\cdots+r^{n-1})=\Delta T\,\frac{1-r^n}{1-r}.$$

For $t_c=10$ s, $r=0.907$. The peak levels off at $\Delta T/(1-r)=26.5$ mK, and is the same to this precision after 100 or 1000 cycles. Faster cycling raises the plateau; additional loss to gas or a wafer stage lowers it.

**Q:** Could I at least detect the few millikelvin from one cycle?

**A:** Other heat flows can compete with it. Suppose the dose gas is 10 K colder than the wafer. Molecules crossing a surface carry, on average, $kT$ of kinetic energy in the normal direction, because faster ones arrive more often, and $kT/2$ in each sideways direction. That makes $2kT$. If every molecule arrives cold and leaves at the wafer temperature, a 100 ms exposure at the rate $J$ removes, in translational energy alone,

$$J(2k)(10\ \mathrm{K})(0.1\ \mathrm{s})=0.525\ \mathrm{mJ/cm^2}.$$

This exceeds the reaction heat of 0.363 mJ/cm$^2$, but real gas may remove much less. The hits in 100 ms equal the number of molecules in a gas column about 9 m long. In a shallow chamber, most of them are therefore repeat hits by gas that the wafer has already warmed. The internal energy of TMA, left out here, works the other way. The actual loss depends on the gas flow and the chamber walls, so a small temperature signal cannot be assigned to the reaction without accounting for the gas.

**Q:** Is there any case in which my original worry is right?

**A:** Yes, when much coated area shares little heat capacity. If trenches or pores multiply the coated area by 100 and the wafer's heat capacity is held fixed, one cycle gives 0.25 K. On a flat silicon membrane coated on one face, a 1 K rise requires a thickness of $q/[C_v(1\ \mathrm{K})]=1.91$ μm, if no heat is lost.

Powders are more severe. A sphere of radius $R$ has area $4\pi R^2$ and volume $4\pi R^3/3$, so

$$\Delta T=\frac{4\pi R^2q}{(4\pi R^3/3)C_v}=\frac{3q}{C_vR}.$$

A silicon particle 100 nm in diameter would warm by 115 K with constant $C_v$, or 113 K with the Debye energy, whose heat capacity grows with temperature. Both figures assume that the full cycle's heat is retained. An isolated particle this small, surrounded by gas, would not retain it between pulses seconds apart. Suppose TMA molecules at 0.1 Torr strike it at the rate $J$ and leave at its temperature. In translation alone they remove $2kJ$ per unit area for each kelvin of excess. The particle's heat capacity per area is $C_vR/3$, so the cooling time is $C_vR/(6kJ)\approx6$ ms. Less complete energy exchange at the surface would lengthen it. In a packed bed the neighbouring particles warm too, so heat escapes more slowly. Slow dosing or slow reaction also reduces the peak. If only one hit in a thousand on an unreacted site leads to reaction, the heat is released with a time constant of about 19 ms, longer than the 6 ms cooling time, and an isolated particle peaks near 22 K.

**Q:** So how should I carry this over to an actual wafer process?

**A:** The growth, density and temperature used here are rough but typical of alumina deposition near 200 °C, and 0.775 mm is the standard thickness of a 300 mm wafer. The emissivity is less certain, since it depends on doping and coatings; it affects the build-up but not the loss-free rise per cycle. A patterned device wafer need not be flat, and an area factor of 100 would turn 2.47 mK into 0.25 K per cycle, and the radiation-only plateau of 26.5 mK into about 2.6 K. For a flat, full-thickness wafer under the stated conditions, reaction heat gives no reason to correct the growth temperature by tens of kelvin. For a powder, make the energy balance before choosing the dose rate.
